**Emission-rate density of the square-root stretched exponential**

The program tests that $\exp[-\sqrt{t/\tau}]$ is the Laplace transform of $g(k)=\exp[-1/(4k\tau)]/(2\sqrt{\pi\tau}\,k^{3/2})$, where $k$ is a trap emission rate, $t$ the time and $\tau$ the recovery parameter. It asserts agreement of $g$ with a numerical inverse Laplace transform and with the integral along the branch cut, and it checks the area and the transform by quadrature. Further assertions cover the cumulative law, the moments and median of the time constants, the peak rates, the mean rate of traps still filled, and the error bound for finite sums of exponentials. The example is a gallium nitride transistor with rough typical parameters, 10 % current collapse and $\tau=10$ ms at 300 K. The output gives 53 ms for 90 % recovery and a trap-energy density peaked at 0.54 eV with a full width at half height of 93 meV, if electric fields do not change the emission rates. With the same trap energies at 400 K, the local exponent lies between 0.58 and 0.63 at the three times printed, not at one half. The estimates of field-enhanced emission place all trapped charge in one sheet and leave out built-in and applied fields. Their rate factors use the full field for every escape direction and so overestimate the effect of the sheet field, but constant rates remain doubtful, above all for traps that attract the emitted electron.

## Program and output

```python
"""
Result under test: the stretched exponential exp(-sqrt(t/tau)) equals the
integral over k > 0 of g(k) exp(-k t), where
    g(k) = exp(-1/(4 k tau)) / (2 sqrt(pi tau) k^(3/2)).
k: emission rate of a trap, t: time, tau: recovery time parameter,
T = 1/k: time constant of one trap, g: normalized density of rates.
Example: recovery of a GaN transistor from current collapse.
SI units inside the program, except for some energies in eV;
printed units are stated on each line.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, erfc, erfinv, lambertw


def close(a, b, tol):
    return abs(a - b) <= tol * max(abs(a), abs(b))


def density(k, tau):
    return np.exp(-1 / (4 * k * tau)) / (2 * np.sqrt(np.pi * tau) * k**1.5)


def rate_average(f, tau, top=60.0):
    """Integral of g(k) f(k) dk, done in x = ln(k tau) up to x = top."""
    def integrand(x):
        k = np.exp(x) / tau
        return k * density(k, tau) * f(k)
    edges = [-8.0, 0.0, 10.0, top]
    return sum(quad(integrand, a, b, limit=500, epsabs=1e-13,
                    epsrel=1e-10)[0] for a, b in zip(edges, edges[1:]))


# Example inputs (rough typical values for a GaN transistor)
tau = 10e-3
temp = 300.0
current_full = 0.80          # A/mm
collapse = 0.10
sheet_density = 8e12 * 1e4   # 1/m^2
mass = 0.20 * sc.m_e
permittivity = 9.0 * sc.epsilon_0
cross_section = 1e-15 * 1e-4  # m^2


def stretched(t):
    return np.exp(-np.sqrt(t / tau))


# Inversion of the transform: numerical Talbot contour and cut integral
for k in (0.05, 0.3, 1.0, 6.0):
    talbot = float(mp.invertlaplace(lambda s: mp.exp(-mp.sqrt(s)), k,
                                    method='talbot'))
    cut = 2 / np.pi * quad(lambda u: u * np.exp(-k * u * u) * np.sin(u),
                           0, 12 / np.sqrt(k), limit=500)[0]
    assert close(talbot, density(k, 1.0), 1e-7)
    assert close(cut, density(k, 1.0), 1e-6)

# Normalization and Laplace transform by quadrature
area = rate_average(lambda k: 1.0, tau)
assert close(area, 1.0, 1e-8)
transform_error = 0.0
for ratio in (0.01, 0.1, 1.0, 10.0, 50.0):
    t = ratio * tau
    value = rate_average(lambda k: np.exp(-k * t), tau)
    transform_error = max(transform_error, abs(value - stretched(t)))
    assert close(value, stretched(t), 1e-7)
    mean_left = rate_average(lambda k: k * np.exp(-k * t), tau) / value
    assert close(mean_left, 1 / (2 * np.sqrt(t * tau)), 1e-7)

# Cumulative law, moments, median and peaks
for x in (0.1, 1.0, 20.0):
    direct = quad(lambda k: density(k, 1.0), 0, x, limit=500)[0]
    assert close(direct, erfc(1 / (2 * np.sqrt(x))), 1e-7)
mean_T = rate_average(lambda k: 1 / k, tau)
square_T = rate_average(lambda k: 1 / k**2, tau)
assert close(mean_T, 2 * tau, 1e-7)
assert close(square_T, 12 * tau**2, 1e-7)
median_T = 4 * tau * erfinv(0.5)**2
slower = quad(lambda k: density(k, 1.0), 0, tau / median_T, limit=500)[0]
assert close(slower, 0.5, 1e-7)
for power, expected in ((1, 0.5), (0, 1 / 6)):
    peak = minimize_scalar(
        lambda x: -np.exp(power * x) * density(np.exp(x), 1.0),
        bounds=(-4, 3), method='bounded', options={'xatol': 1e-9})
    assert close(np.exp(peak.x), expected, 1e-5)

# Finite sums of equal exponentials at the mid-quantiles of T
times = tau * np.logspace(-5, 2, 400)
sum_error = {}
for count in (10, 100):
    quantile = (np.arange(count) + 0.5) / count
    constants_T = 4 * tau * erfinv(quantile)**2
    total = np.exp(-times[:, None] / constants_T[None, :]).mean(axis=1)
    sum_error[count] = np.max(np.abs(total - stretched(times)))
    assert sum_error[count] <= 1 / (2 * count)

# Trap energies: k = prefactor * exp(-E / kT)


def prefactor(temperature):
    speed = np.sqrt(3 * sc.k * temperature / mass)
    states = 2 * (2 * np.pi * mass * sc.k * temperature / sc.h**2)**1.5
    return cross_section * speed * states


nu = prefactor(temp)
kT = sc.k * temp
kT_eV = kT / sc.e
energy_peak = kT_eV * np.log(2 * tau * nu)


def energy_density(energy):
    k = nu * np.exp(-energy / kT_eV)
    return k * density(k, tau) / kT_eV


half = energy_density(energy_peak) / 2
low = brentq(lambda e: energy_density(e) - half,
             energy_peak - 8 * kT_eV, energy_peak)
high = brentq(lambda e: energy_density(e) - half,
              energy_peak, energy_peak + 8 * kT_eV)
width = high - low
y1 = -lambertw(-1 / (4 * np.e), 0).real
y2 = -lambertw(-1 / (4 * np.e), -1).real
assert close(width, kT_eV * np.log(y2 / y1), 1e-7)

# Neglected: upper bound on the emission rate
tail = erf(1 / (2 * np.sqrt(nu * tau)))
slope_cut = rate_average(lambda k: k, tau, top=np.log(nu * tau))
assert close(slope_cut, np.sqrt(nu / (np.pi * tau)), 1e-3)

# Neglected: other temperatures with the same trap energies


def rate_at(k, temperature):
    return prefactor(temperature) * (k / nu)**(temp / temperature)


def recovery_at(t, temperature):
    return rate_average(lambda k: np.exp(-rate_at(k, temperature) * t), tau)


def time_to_1_over_e(temperature):
    root = brentq(lambda x: recovery_at(np.exp(x), temperature) - np.exp(-1),
                  np.log(1e-8), np.log(1.0), xtol=1e-10)
    return np.exp(root)


def local_exponent(t, temperature, step=0.02):
    up = np.log(-np.log(recovery_at(t * np.exp(step), temperature)))
    down = np.log(-np.log(recovery_at(t * np.exp(-step), temperature)))
    return (up - down) / (2 * step)


assert close(time_to_1_over_e(temp), tau, 1e-6)
assert close(local_exponent(tau, temp), 0.5, 1e-5)
hot = 400.0
time_hot = time_to_1_over_e(hot)
exponents = [local_exponent(r * time_hot, hot) for r in (0.01, 1.0, 30.0)]
assert min(exponents) > 0.52
assert exponents[0] > exponents[2] + 0.01
factor_10K = rate_at(1 / (2 * tau), temp + 10) * 2 * tau

# Neglected: recapture, for a Fermi level below the conduction band
residual = {}
for depth in (0.60, 0.70):
    capture = nu * np.exp(-depth / kT_eV)
    residual[depth] = rate_average(lambda k: capture / (k + capture), tau)
    check = capture * quad(lambda t: np.exp(-capture * t) * stretched(t),
                           0, 400 * tau, limit=500)[0]
    assert close(residual[depth], check, 1e-5)

# Neglected: field-enhanced emission, all trapped charge in one sheet;
# built-in and applied fields are left out, and the rate factors use the
# full sheet field for every escape direction (an overestimate)
field_start = sc.e * collapse * sheet_density / permittivity


def coulomb_lowering(field):
    """Barrier drop in eV along the field, for an attractive trap."""
    return np.sqrt(sc.e * field / (np.pi * permittivity))


def tunnel_action(energy, field):
    return (4 * np.sqrt(2 * mass) * energy**1.5
            / (3 * sc.hbar * sc.e * field))


def tunnel_factor(field):
    """Rate gain from thermal lift, then tunnelling along the field."""
    extra = quad(lambda z: np.exp(z - tunnel_action(z * kT, field)),
                 0, energy_peak / kT_eV, limit=500)[0]
    return 1 + extra


force = sc.e * field_start
trial = 0.1 * sc.e
length = trial / force
action = 2 * length * np.sqrt(2 * mass * trial) / sc.hbar * quad(
    lambda x: np.sqrt(1 - x), 0, 1)[0]
assert close(action, tunnel_action(trial, field_start), 1e-6)
# the top of the Coulomb barrier in a uniform field, found numerically
strength = sc.e / (4 * np.pi * permittivity)
top = minimize_scalar(lambda r: strength / (r * 1e-9)
                      + field_start * r * 1e-9,
                      bounds=(0.1, 100), method='bounded')
assert close(top.fun, coulomb_lowering(field_start), 1e-6)

print(f"tau = {tau*1e3:.1f} ms, temperature = {temp:.0f} K")
print(f"full current = {current_full:.2f} A/mm")
print(f"initial collapse = {100*collapse:.0f} %")
print(f"channel density = {sheet_density*1e-4:.1e} 1/cm2")
print(f"electron mass = {mass/sc.m_e:.2f} free masses")
print(f"relative permittivity = {permittivity/sc.epsilon_0:.1f}")
print(f"capture cross-section = {cross_section*1e4:.1e} cm2")
print(f"area of g by quadrature = {area:.9f}")
print(f"largest transform error = {transform_error:.1e}")
for t in (1e-6, 1e-4, 1e-3, 1e-2, 1e-1, 1.0):
    left = stretched(t)
    now = current_full * (1 - collapse * left)
    print(f"t = {t*1e3:g} ms: deficit left {left:.5f},"
          f" current {now:.5f} A/mm")
for part in (0.9, 0.99):
    t_part = brentq(lambda t: stretched(t) - (1 - part), 0, 100 * tau)
    single = -tau * np.log(1 - part)
    print(f"{100*part:.0f} % recovered: {t_part*1e3:.1f} ms;"
          f" single exponential of same tau {single*1e3:.1f} ms")
print(f"peak of g at k = {1/(6*tau):.2f} 1/s")
print(f"peak per ln k at k = {1/(2*tau):.1f} 1/s")
print(f"g at k = 1/(2 tau): {density(1/(2*tau), tau):.4e} s")
print(f"mean T = {mean_T*1e3:.2f} ms")
print(f"standard deviation of T = "
      f"{np.sqrt(square_T-mean_T**2)*1e3:.2f} ms")
print(f"median T = {median_T*1e3:.2f} ms")
print(f"fraction with T < 1 us = {erf(np.sqrt(1e-6/(4*tau))):.5f}")
print(f"fraction with T > 100 ms = {erfc(np.sqrt(0.1/(4*tau))):.5f}")
for count, err in sum_error.items():
    print(f"{count} exponentials: largest error {err:.5f},"
          f" bound {1/(2*count):.5f}")
print(f"emission prefactor = {nu:.3e} 1/s")
print(f"thermal energy = {kT_eV*1e3:.2f} meV")
print(f"peak trap energy = {energy_peak:.3f} eV")
print(f"full width at half height in energy = {width*1e3:.1f} meV"
      f" = {width/kT_eV:.3f} kT")
print(f"weight of rates above prefactor = {tail:.2e}")
print(f"initial slope with cutoff = {slope_cut:.3e} 1/s")
print(f"rate factor for +10 K at peak energy = {factor_10K:.2f}")
print(f"400 K: time to 1/e = {time_hot*1e6:.1f} us")
print("400 K: local exponent at 0.01, 1, 30 times that = "
      + ", ".join(f"{b:.3f}" for b in exponents))
for depth, value in residual.items():
    print(f"Fermi level {depth:.2f} eV deep:"
          f" mean filling left {value:.4f}")
print(f"cross-section x10 shifts energy by "
      f"{kT_eV*np.log(10)*1e3:.1f} meV")
for name, field in (("start", field_start),
                    ("90 % recovered", 0.1 * field_start)):
    drop = coulomb_lowering(field)
    print(f"{name}: sheet field {field*1e-8:.4f} MV/cm")
    print(f"  Coulomb lowering {drop*1e3:.1f} meV,"
          f" rate factor {np.exp(drop/kT_eV):.1f}")
    print(f"  tunnelling rate factor {tunnel_factor(field):.2f}")
print("verified")
```

Running it gives:

```
tau = 10.0 ms, temperature = 300 K
full current = 0.80 A/mm
initial collapse = 10 %
channel density = 8.0e+12 1/cm2
electron mass = 0.20 free masses
relative permittivity = 9.0
capture cross-section = 1.0e-15 cm2
area of g by quadrature = 1.000000000
largest transform error = 5.6e-17
t = 0.001 ms: deficit left 0.99005, current 0.72080 A/mm
t = 0.1 ms: deficit left 0.90484, current 0.72761 A/mm
t = 1 ms: deficit left 0.72889, current 0.74169 A/mm
t = 10 ms: deficit left 0.36788, current 0.77057 A/mm
t = 100 ms: deficit left 0.04233, current 0.79661 A/mm
t = 1000 ms: deficit left 0.00005, current 0.80000 A/mm
90 % recovered: 53.0 ms; single exponential of same tau 23.0 ms
99 % recovered: 212.1 ms; single exponential of same tau 46.1 ms
peak of g at k = 16.67 1/s
peak per ln k at k = 50.0 1/s
g at k = 1/(2 tau): 4.8394e-03 s
mean T = 20.00 ms
standard deviation of T = 28.28 ms
median T = 9.10 ms
fraction with T < 1 us = 0.00564
fraction with T > 100 ms = 0.02535
10 exponentials: largest error 0.01696, bound 0.05000
100 exponentials: largest error 0.00170, bound 0.00500
emission prefactor = 5.862e+10 1/s
thermal energy = 25.85 meV
peak trap energy = 0.540 eV
full width at half height in energy = 92.8 meV = 3.591 kT
weight of rates above prefactor = 2.33e-05
initial slope with cutoff = 1.366e+06 1/s
rate factor for +10 K at peak energy = 2.09
400 K: time to 1/e = 33.6 us
400 K: local exponent at 0.01, 1, 30 times that = 0.633, 0.592, 0.576
Fermi level 0.60 eV deep: mean filling left 0.0777
Fermi level 0.70 eV deep: mean filling left 0.0020
cross-section x10 shifts energy by 59.5 meV
start: sheet field 0.1608 MV/cm
  Coulomb lowering 101.5 meV, rate factor 50.6
  tunnelling rate factor 4.05
90 % recovered: sheet field 0.0161 MV/cm
  Coulomb lowering 32.1 meV, rate factor 3.5
  tunnelling rate factor 1.27
verified
```
